**Quadrature of deformation-potential and piezoelectric coupling**

The program tests the amplitude $G=i\Xi q(\mathbf n\cdot\mathbf p)-(e/\varepsilon)e_{ijk}n_in_jp_k$, whose two parts are ninety degrees apart, so that $|G|^2$ is the sum of their squares. Here $\Xi$ is the deformation potential, $q\mathbf n$ the wavevector, $\mathbf p$ the real polarization, $\varepsilon$ the permittivity and $e_{ijk}$ the piezoelectric tensor. It asserts that finite-difference electrostatics reproduces both amplitudes and their phase for three acoustic modes along $[124]$. It also asserts that weak matter-wave reflection follows the predicted dependence on a phase lag, and that angular quadrature of the complex amplitude gives the sum of the two relaxation-rate formulas. For a diatomic chain without inversion symmetry, it asserts that the deviation from ninety degrees halves when $q$ is halved. The output for the 40 K model shows relaxation rates of 6.25 and 34.90 ns$^{-1}$ at energy $k_BT$, which add to 41.15 ns$^{-1}$. The mobility is $7.6\times10^5\ \mathrm{cm^2/Vs}$ when rates are added at each energy, while adding inverse mobilities gives a value 9% higher.

## Program and output

```python
"""Deformation-potential and piezoelectric scattering by one acoustic mode.

Result under test: for displacement u = Re[p exp(i q n.r)] with real p, the
electron energy is Re[G exp(i q n.r)] with
    G = i Xi q (n.p) - (e/eps) e_ijk n_i n_j p_k ,
so the two parts are 90 degrees apart and |G|^2 is the sum of their squares.
Xi: deformation potential, e_ijk: piezoelectric tensor, eps: permittivity,
n: unit wavevector, p: polarization, q: wavenumber. SI units inside.
The parameters are rough round values for high-purity n-type GaAs.
"""
import numpy as np
from math import gamma
from itertools import permutations
from scipy import constants as sc
from scipy.integrate import quad

e, hbar, kB = sc.e, sc.hbar, sc.k
T = 40.0
mass_ratio, Xi_eV, e14, kappa = 0.067, 7.0, 0.16, 13.0
rho, v_l, v_t = 5300.0, 5200.0, 3000.0
c11, c12, c44 = 120e9, 54e9, 60e9
density = 1e19                       # carriers and charged impurities, m^-3
gap_eV, lo_eV, kappa_inf, lattice_nm = 1.5, 0.036, 11.0, 0.57
m, Xi, eps, kT = mass_ratio * sc.m_e, Xi_eV * e, kappa * sc.epsilon_0, kB * T
k_th = np.sqrt(2 * m * kT) / hbar
q_back = 2 * k_th
per_nm = 1e-9 / e                    # J/m to eV/nm

tensor = np.zeros((3, 3, 3))
for idx in permutations(range(3)):
    tensor[idx] = e14


def amplitudes(n, pol, q):
    """Derived deformation and piezoelectric parts of G."""
    return (1j * Xi * q * (n @ pol),
            -e * np.einsum('ijk,i,j,k', tensor, n, n, pol) / eps)


def acoustic_modes(n):
    """Speeds and polarizations from the stiffened Christoffel matrix."""
    mat = (c12 + c44) * np.outer(n, n)
    np.fill_diagonal(mat, c11 * n**2 + c44 * (1 - n**2))
    drive = np.einsum('ijk,i,j->k', tensor, n, n)
    vals, vecs = np.linalg.eigh(mat + np.outer(drive, drive) / eps)
    return np.sqrt(vals / rho), vecs.T


# Test: strain and electrostatics solved on a real-space periodic grid.
def grid_amplitudes(n, pol, q, size=401):
    h = 2 * np.pi / q / size
    s = h * np.arange(size)
    eye = np.eye(size)
    grad = (np.roll(eye, 1, axis=1) - np.roll(eye, -1, axis=1)) / (2 * h)
    du = grad @ np.outer(np.cos(q * s), pol)
    strain = 0.5 * (np.einsum('j,sk->sjk', n, du)
                    + np.einsum('k,sj->sjk', n, du))
    polarization = np.einsum('i,ijk,sjk->s', n, tensor, strain)
    phi = np.linalg.lstsq(eps * grad @ grad, grad @ polarization,
                          rcond=None)[0]
    wave = np.exp(-1j * q * s) * 2 / size
    return (Xi * np.trace(strain, axis1=1, axis2=2)) @ wave, (-e * phi) @ wave


n_gen = np.array([1.0, 2.0, 4.0]) / np.sqrt(21)
grid_rows = []
for speed, pol in zip(*acoustic_modes(n_gen)):
    num_d, num_p = grid_amplitudes(n_gen, pol, q_back)
    ref_d, ref_p = amplitudes(n_gen, pol, q_back)
    # central differences on 401 points err by about 4e-5
    assert abs(num_d - ref_d) < 2e-4 * abs(ref_d)
    assert abs(num_p - ref_p) < 2e-4 * abs(ref_p)
    angle = abs(np.degrees(np.angle(num_p / num_d)))
    assert abs(angle - 90) < 0.01
    grid_rows.append((speed, abs(num_d) * per_nm, abs(num_p) * per_nm, angle))

# Single transition: backscattering by a longitudinal wave along [111].
n111 = np.ones(3) / np.sqrt(3)
G_d, G_p = amplitudes(n111, n111, q_back)
D, P = abs(G_d) * per_nm, abs(G_p) * per_nm


# Test: reflection of a matter wave (hbar = m = k = 1) by a weak potential
# D and P parts have wavenumber 2; lag shifts only the piezoelectric part.
def reflection(d, p, lag=0.0, slices=6000):
    length = 60 * np.pi
    h = length / slices
    x = (np.arange(slices) + 0.5) * h
    pot = np.sin(np.pi * x / length)**2 * (
        -d * np.sin(2 * x) + p * np.cos(2 * x + lag))
    loc = np.sqrt(1 - 2 * pot)
    co, si = np.cos(loc * h), np.sin(loc * h)
    psi, dpsi = 1.0 + 0j, 1j
    for c, s, kk in zip(co[::-1], si[::-1], loc[::-1]):
        psi, dpsi = c * psi - s / kk * dpsi, kk * s * psi + c * dpsi
    return abs((psi - dpsi / 1j) / (psi + dpsi / 1j))**2


weak = 4e-4 / max(D, P)
separate = reflection(weak * D, 0) + reflection(0, weak * P)
lags = (0.0, 30.0, 90.0, -90.0)
reflect = []
for lag in lags:
    ratio = reflection(weak * D, weak * P, np.radians(lag)) / separate
    expected = 1 + 2 * D * P * np.sin(np.radians(lag)) / (D**2 + P**2)
    # terms beyond Born order are of relative size 1e-3
    assert abs(ratio - expected) < 4e-3
    reflect.append(ratio)

# Test: momentum-loss rate by angular quadrature of the complex amplitude.
nodes, weights = np.polynomial.legendre.leggauss(16)
half_sin = (nodes + 1) / 2           # sine of half the scattering angle
half_w = weights * half_sin
psi_ang = 2 * np.pi * np.arange(16) / 16


def loss_rate(direction, k, phase):
    """phase = 1j is the true deformation phase, 1 a false in-phase one."""
    t1 = np.cross(direction, np.eye(3)[np.argmin(abs(direction))])
    t1 /= np.linalg.norm(t1)
    t2 = np.cross(direction, t1)
    side = np.outer(np.cos(psi_ang), t1) + np.outer(np.sin(psi_ang), t2)
    s = half_sin[:, None, None]
    n = -s * direction + np.sqrt(1 - s**2) * side
    q = 2 * k * half_sin[:, None]
    vec = -e * np.einsum('ijk,abi,abj->abk', tensor, n, n) / eps
    lon = (vec * n).sum(-1)
    tra2 = (vec**2).sum(-1) - lon**2
    strength = (abs(phase * Xi * q + lon)**2 / v_l**2 + tra2 / v_t**2) / rho
    integrand = strength / q**2 * 2 * half_sin[:, None]**2
    states = m * k / (2 * np.pi**2 * hbar**2)
    return 2 * np.pi / hbar * states * kT * (half_w @ integrand.mean(axis=1))


def mean_loss_rate(k, phase):
    cosines, w = np.polynomial.legendre.leggauss(8)
    total = 0.0
    for c, wc in zip(cosines, w):
        r = np.sqrt(1 - c * c)
        for a in psi_ang:
            d = np.array([r * np.cos(a), r * np.sin(a), c])
            total += wc / 2 / len(psi_ang) * loss_rate(d, k, phase)
    return total


def formula_rates(k):
    deform = m * k * kT * Xi**2 / (np.pi * hbar**3 * rho * v_l**2)
    piezo = (m * kT * (e * e14 / eps)**2 / (2 * np.pi * hbar**3 * rho * k)
             * (12 / (35 * v_l**2) + 16 / (35 * v_t**2)))
    return deform, piezo


for k in (k_th, 2 * k_th):
    assert abs(mean_loss_rate(k, 1j) / sum(formula_rates(k)) - 1) < 1e-9
rate_d, rate_p = formula_rates(k_th)
mean_true, mean_false = mean_loss_rate(k_th, 1j), mean_loss_rate(k_th, 1.0)
assert abs(mean_false / mean_true - 1) < 1e-9
true_pm = [loss_rate(sg * n111, k_th, 1j) for sg in (1, -1)]
false_pm = [loss_rate(sg * n111, k_th, 1.0) for sg in (1, -1)]
assert abs(true_pm[0] / true_pm[1] - 1) < 1e-9
assert abs(false_pm[0] / false_pm[1] - 1) > 0.02


# Mobility from the energy average of the relaxation time.
def mobility(rd, rp):
    def weight(y):                   # y = sqrt(energy/kT)
        return 2 * y**4 * np.exp(-y * y) * y / (rd * y * y + rp) * rate_p
    return e / m * quad(weight, 0, 12)[0] / gamma(2.5) / rate_p * 1e4


mu_d, mu_p, mu = mobility(rate_d, 0), mobility(0, rate_p), mobility(rate_d,
                                                                    rate_p)
root_pi = np.sqrt(np.pi)
assert abs(mu_d / (1e4 * e / m * 4 / (3 * root_pi) / rate_d) - 1) < 1e-6
assert abs(mu_p / (1e4 * e / m * 8 / (3 * root_pi) / rate_p) - 1) < 1e-6
mu_sum = 1 / (1 / mu_d + 1 / mu_p)
assert mu < mu_sum


# Test: diatomic chain, unit cell length 1, charges +1 and -1.
def chain_angle(q, spring1, spring2, place=0.5, m1=1.0, m2=3.0):
    """Angle between ionic potential and mass-weighted mean strain."""
    link = -(spring1 * np.exp(1j * q * place)
             + spring2 * np.exp(-1j * q * (1 - place))) / np.sqrt(m1 * m2)
    total = spring1 + spring2
    mat = np.array([[total / m1, link], [np.conj(link), total / m2]])
    vec = np.linalg.eigh(mat)[1][:, 0]
    u1, u2 = vec[0] / np.sqrt(m1), vec[1] / np.sqrt(m2)
    centre = (m1 * u1 + m2 * u2) / (m1 + m2)
    potential = -1j * q * (u1 - u2) / q**2
    return abs(np.degrees(np.angle(potential / (1j * q * centre))))


off_1, off_2 = (abs(chain_angle(q, 1, 2) - 90) for q in (0.1, 0.05))
assert abs(off_1 / off_2 - 2) < 0.03 and off_1 < 5
inversion_angle = chain_angle(0.1, 1, 1)
assert abs(np.sin(np.radians(inversion_angle))) < 1e-6
qa = q_back * lattice_nm * 1e-9

# Sizes of neglected effects.
debye = np.sqrt(eps * kT / (density * e**2))
beta = 1 / (2 * (k_th * debye)**2)
angular = quad(lambda v: 0.5 * np.exp(2 * v) / (np.exp(v) + beta)**2,
               np.log(1e-10), np.log(2))[0] / (4 * k_th**4)
rate_imp = (2 * np.pi / hbar * m * k_th / (2 * np.pi**2 * hbar**2)
            * density * (e**2 / eps)**2 * angular)
omega = lo_eV * e / hbar
q_lo = np.sqrt(2 * m * omega / hbar)
rate_lo = (e**2 * omega * (1 / kappa_inf - 1 / kappa) * m
           / (2 * np.pi * sc.epsilon_0 * hbar**2 * q_lo)
           / np.expm1(hbar * omega / kT))
band_states = 2 * (m * kT / (2 * np.pi * hbar**2))**1.5
v100 = acoustic_modes(np.array([1.0, 0, 0]))[0][-1]
v111 = acoustic_modes(n111)[0][-1]
acoustic = rate_d + rate_p

print(f"temperature {T:.0f} K, kT {kT/e*1e3:.3f} meV")
print(f"mass {mass_ratio} m_e, Xi {Xi_eV} eV, e14 {e14} C/m2")
print(f"relative permittivity {kappa}, mass density {rho/1e3} g/cm3")
print(f"isotropic sound speeds l, t: {v_l:.0f}, {v_t:.0f} m/s")
print(f"elastic c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, "
      f"{c44/1e9:.0f} GPa")
print(f"carrier and impurity density {density/1e6:.0e} cm^-3")
print(f"k at energy kT {k_th*1e-9:.4f} nm^-1, q=2k {q_back*1e-9:.4f} nm^-1")
print(f"e14/permittivity {e14/eps*1e-9:.4f} V/nm")
print("Grid test, q along [124]: speed m/s, |G_D|, |G_P| eV/nm, angle deg")
for row in grid_rows:
    print(f"  {row[0]:.0f}  {row[1]:.4f}  {row[2]:.4f}  {row[3]:.4f}")
print("Backscattering, longitudinal wave along [111]:")
print(f"  G_D = {G_d.imag*per_nm:.4f} i eV/nm, G_P = {G_p*per_nm:.4f} eV/nm")
print(f"  squares D, P: {D**2:.4f}, {P**2:.4f} (eV/nm)^2")
print(f"  true |G|^2 {abs(G_d+G_p)**2*per_nm**2:.4f} (eV/nm)^2")
print(f"  false in-phase: {(D+P)**2:.4f} or {(D-P)**2:.4f} (eV/nm)^2")
print(f"  equal couplings at q = {P/Xi_eV:.4f} nm^-1")
print("Reflection of both / sum of separate reflections:")
for lag, ratio in zip(lags, reflect):
    print(f"  piezo lag {lag:.0f} deg: {ratio:.4f}")
print("Momentum-relaxation rates at energy kT, in 1/ns:")
print(f"  deformation {rate_d*1e-9:.3f}, piezoelectric {rate_p*1e-9:.3f}")
print(f"  sum {acoustic*1e-9:.3f}, quadrature {mean_true*1e-9:.3f}")
print(f"  false in-phase, direction average {mean_false*1e-9:.3f}")
print(f"  true, k along +[111], -[111]: {true_pm[0]*1e-9:.3f}, "
      f"{true_pm[1]*1e-9:.3f}")
print(f"  false, k along +[111], -[111]: {false_pm[0]*1e-9:.3f}, "
      f"{false_pm[1]*1e-9:.3f}")
print(f"mobility deformation only {mu_d:.4e} cm2/Vs")
print(f"mobility piezoelectric only {mu_p:.4e} cm2/Vs")
print(f"mobility both, rates added {mu:.4e} cm2/Vs")
print(f"mobility from inverse sum {mu_sum:.4e} cm2/Vs, "
      f"excess {100*(mu_sum/mu-1):.1f} %")
print(f"chain without inversion, qa 0.1, 0.05: off 90 by {off_1:.3f}, "
      f"{off_2:.3f} deg")
print(f"chain with inversion, qa 0.1: angle {inversion_angle:.3f} deg")
print("Neglected effects (rough inputs):")
print(f"  lattice constant {lattice_nm} nm, example qa {qa:.4f}")
print(f"  chain at that qa: off 90 by {abs(chain_angle(qa,1,2)-90):.2f} deg")
print(f"  Debye length {debye*1e9:.0f} nm, 1/(q L)^2 "
      f"{1/(q_back*debye)**2:.2e}")
print(f"  phonon energy/kT at q=2k {hbar*v_l*q_back/kT:.3f}")
print(f"  impurity/acoustic rate at kT {rate_imp/acoustic:.3f}")
print(f"  LO phonon {lo_eV*1e3:.0f} meV, high-freq. permittivity {kappa_inf}")
print(f"  LO absorption (slow electron)/acoustic {rate_lo/acoustic:.2e}")
print(f"  density/band states {density/band_states:.2e}")
print(f"  gap {gap_eV} eV, kT/gap {kT/e/gap_eV:.2e}")
print(f"  longitudinal speed [100], [111]: {v100:.0f}, {v111:.0f} m/s")
print(f"  piezoelectric stiffening e14^2/(eps c44) {e14**2/(eps*c44):.2e}")
print(f"  collision broadening/kT {hbar*acoustic/kT:.2e}")
print(f"  heating field scale v_l/mobility {v_l*100/mu:.2f} V/cm")
print("all tests passed")
```

Output:

```
temperature 40 K, kT 3.447 meV
mass 0.067 m_e, Xi 7.0 eV, e14 0.16 C/m2
relative permittivity 13.0, mass density 5.3 g/cm3
isotropic sound speeds l, t: 5200, 3000 m/s
elastic c11, c12, c44: 120, 54, 60 GPa
carrier and impurity density 1e+13 cm^-3
k at energy kT 0.0779 nm^-1, q=2k 0.1557 nm^-1
e14/permittivity 1.3900 V/nm
Grid test, q along [124]: speed m/s, |G_D|, |G_P| eV/nm, angle deg
  2789  0.1455  0.4692  90.0000
  3260  0.0492  0.7830  90.0000
  5187  1.0791  0.7993  90.0000
Backscattering, longitudinal wave along [111]:
  G_D = 1.0900 i eV/nm, G_P = -1.6051 eV/nm
  squares D, P: 1.1881, 2.5763 (eV/nm)^2
  true |G|^2 3.7644 (eV/nm)^2
  false in-phase: 7.2634 or 0.2653 (eV/nm)^2
  equal couplings at q = 0.2293 nm^-1
Reflection of both / sum of separate reflections:
  piezo lag 0 deg: 0.9999
  piezo lag 30 deg: 1.4643
  piezo lag 90 deg: 1.9286
  piezo lag -90 deg: 0.0705
Momentum-relaxation rates at energy kT, in 1/ns:
  deformation 6.251, piezoelectric 34.898
  sum 41.149, quadrature 41.149
  false in-phase, direction average 41.149
  true, k along +[111], -[111]: 40.179, 40.179
  false, k along +[111], -[111]: 43.248, 37.111
mobility deformation only 3.1590e+06 cm2/Vs
mobility piezoelectric only 1.1317e+06 cm2/Vs
mobility both, rates added 7.6314e+05 cm2/Vs
mobility from inverse sum 8.3323e+05 cm2/Vs, excess 9.2 %
chain without inversion, qa 0.1, 0.05: off 90 by 2.148, 1.074 deg
chain with inversion, qa 0.1: angle 0.000 deg
Neglected effects (rough inputs):
  lattice constant 0.57 nm, example qa 0.0888
  chain at that qa: off 90 by 1.91 deg
  Debye length 498 nm, 1/(q L)^2 1.67e-04
  phonon energy/kT at q=2k 0.155
  impurity/acoustic rate at kT 0.408
  LO phonon 36 meV, high-freq. permittivity 11.0
  LO absorption (slow electron)/acoustic 5.45e-03
  density/band states 4.72e-04
  gap 1.5 eV, kT/gap 2.30e-03
  longitudinal speed [100], [111]: 4758, 5430 m/s
  piezoelectric stiffening e14^2/(eps c44) 3.71e-03
  collision broadening/kT 7.86e-03
  heating field scale v_l/mobility 0.68 V/cm
all tests passed
```
